# Saddle lowering by a narrow low-barrier strip in a Schottky contact, part 2

A metal fills $z<0$ and a depleted n-type semiconductor $z>0$. A long strip along $y$, covering $|x|<L/2$, has a barrier lower by the deficit $\Delta$ than the background barrier $\Phi_0$. The conduction-band energy $U$ is measured from the metal Fermi level. The strip's contribution $u$ obeys Laplace's equation, with $u=-\Delta$ on the strip and zero on the rest of the interface. The inward force $F$ at the contact is an energy per length: 1 MV/cm corresponds to 0.1 eV/nm.

Near the metal and without image force, the energy on the strip axis is

$$
U(0,z)=\Phi_0-Fz-\frac{2\Delta}{\pi}\arctan\frac{L}{2z}.
$$

At depths well beyond $L$, the strip term becomes $-p/z$, with $p=\Delta L/\pi$. For $g=\pi FL/(4\Delta)<1$, the lowest classical escape is over a saddle (the pass) at $z_*=\sqrt{p/F-L^2/4}$. Its lowering below $\Phi_0$ is

$$
\delta=\frac{2\Delta}{\pi}\left[\sqrt{g(1-g)}+\arcsin\sqrt g\right]
\simeq2\sqrt{pF}\quad(g\ll1).
$$

The first form is the full formula, the second the square-root (root, narrow-strip) law. The saddle's curvatures are $-K$ along $z$ and $+K$ across the strip, with $K=2z_*F^2/p$.

For donor density $N$, elementary charge $q$, permittivity $\varepsilon$ and $s=q^2N/\varepsilon$, the background is

$$
U_0(z)=\Phi_0-Fz+\frac{Fz^2}{2W},\qquad F=sW ,
$$

out to the depletion edge $z=W$. The total band bending is $B=\Phi_0-\xi+qV_R$ at reverse bias $V_R$, where $\xi=k_BT\ln(N_c/N)$ and $N_c$ is the effective density of states. Then

$$
F=\sqrt{2sB},\qquad W=\frac{2B}{F}.
$$

The 4H-SiC example has $\Phi_0=1.60$ eV, $\Delta=0.50$ eV, $L=4.0$ nm, $N=10^{16}$ cm$^{-3}$, $T=300$ K and relative permittivity 10.0 along the field. At zero bias $F=0.00713$ eV/nm, $W=394$ nm, $z_*=9.2$ nm and $\delta=0.134$ eV (root law 0.135 eV). At 100 V the field is 0.606 MV/cm, $g=0.381$ and $\delta=0.366$ eV. The Boltzmann factor $\exp(\delta/k_BT)$ is 177 at zero bias and $1.4\times10^6$ at 100 V.

### Image force

An electron at depth $z$ is attracted by its image at distance $2z$. The attraction $q^2/[4\pi\varepsilon(2z)^2]$, integrated inwards from infinity, gives the energy $-C/z$ with $C=q^2/(16\pi\varepsilon)$. This has the same form as the far field of the strip. On the axis of a narrow strip the two strengths therefore add:

$$
U\simeq\Phi_0-Fz-\frac{p+C}{z},\qquad
\delta_{\rm tot}\simeq2\sqrt{F(p+C)} .
$$

Hence $\delta_{\rm tot}^2\simeq(2\sqrt{pF})^2+\delta_{\rm im}^2$, where $\delta_{\rm im}=2\sqrt{FC}$ is the image lowering without a strip. At zero bias $\delta_{\rm im}=0.032$ eV, and the rule gives $\sqrt{0.1348^2+0.0323^2}=0.139$ eV. Numerical maximization with the full strip potential gives 0.138 eV.

The image force thus adds only 4 meV at the strip, while it lowers the background by 32 meV. The contrast between them shrinks from 0.134 to $0.138-0.032=0.105$ eV, using unrounded values. The corresponding Boltzmann factor drops from 177 to about 60. At 100 V the drop is larger, from $1.4\times10^6$ to about $6\times10^4$. A comparison of strip and background should include the image force on both sides.

The image figures use a permittivity of 9.85, the geometric mean of the values along and across the crystal axis. For an electron displaced from its image along that axis, the across-axis value 9.7 is the proper one. The change raises $C$ by 1.5 % and the lowering at the strip by 0.06 meV at zero bias and 0.2 meV at 100 V. These are static permittivities. If the electron crosses the barrier too fast for the lattice to respond, the smaller optical value applies. With roughly 6.6 the two Boltzmann factors become about 48 and $4\times10^4$.

### Corrections to the electrostatics

A small added energy $w$ shifts the height of a stationary point, to first order, by the value of $w$ at the old position. The displacement of the point contributes only at second order because the slope there is zero. This rule handles the next two corrections.

**Band curvature.** The neglected term $Fz^2/(2W)$ raises the pass by

$$
\frac{Fz_*^2}{2W}\simeq\frac{p}{2W}.
$$

At zero bias this is 0.8 meV. A two-dimensional numerical solution of the boundary-value problem, with the curved bands and with $u=0$ imposed at the depletion edge, gives a lowering of 0.1329 eV. The full formula less the curvature term gives 0.1330 eV. The condition at the edge is harmless here, since the strip potential on the axis would be only $p/W=1.6$ meV at that depth.

**Finite length.** In three dimensions, a surface element held at unit potential contributes $z/(2\pi r^3)$ times its area. This function is $-(1/2\pi)\,\partial_z(1/r)$ and hence harmonic; its integral over the plane is one, and it concentrates at the element as $z\to0$. Above the middle of a narrow strip of length $\ell$,

$$
u\simeq-\frac{\Delta Lz}{2\pi}\int_{-\ell/2}^{\ell/2}\frac{dy}{(y^2+z^2)^{3/2}} .
$$

The integrand has the antiderivative $y/(z^2\sqrt{y^2+z^2})$. Inserting the limits gives

$$
u\simeq-\frac pz\left(1+\frac{4z^2}{\ell^2}\right)^{-1/2}
\simeq-\frac pz+\frac{2pz}{\ell^2}.
$$

The last term raises the pass by $2pz_*/\ell^2$. Since $p/z_*\simeq\delta/2$, the loss is $\delta\,z_*^2/\ell^2$. For $\ell=100$ nm this is $0.134\times(0.0923)^2=1.1$ meV, and two-dimensional integration over the rectangle gives a loss of 1.15 meV. "Long" therefore means long compared with the saddle depth. When $\ell$ is comparable with $z_*$, the expansion and the square-root law both fail.

**Anisotropic permittivity.** If the permittivity is $\varepsilon_z$ along the field and $\varepsilon_x$ across it, then $\varepsilon_xu_{xx}+\varepsilon_zu_{zz}=0$. The variable $z'=z\sqrt{\varepsilon_x/\varepsilon_z}$ restores Laplace's equation. The background term becomes

$$
-Fz=-F\sqrt{\varepsilon_z/\varepsilon_x}\;z' .
$$

The formulas for the lowering and the saddle depth hold with $F$ replaced by $F\sqrt{\varepsilon_z/\varepsilon_x}$, and the resulting depth is converted back from $z'$ to $z$. With 10.0 and 9.7 the lowering rises by 1 meV.

### Charge near the strip

The low barrier could in principle collect electrons that screen the strip. In equilibrium, the density at the strip floor is $N_c\exp[-(\Phi_0-\Delta)/k_BT]$, about 6 cm$^{-3}$, against $10^{16}$ donors per cm³. Screening by these electrons is negligible.

The donors themselves are discrete. A cube of side $z_*$ holds 0.008 of them on average, so the uniform charge near the saddle is an average over places most of which contain no donor. A donor at the saddle depth and a distance $z_*$ to the side would, together with its image, lower the pass by about 9 meV. This exceeds each of the electrostatic corrections above. A donor closer to the axis acts much more strongly, and the first-order rule no longer applies. A new search for the pass gives a drop of about 30 meV for a donor at the saddle depth half as far to the side, and about 35 meV for one on the axis. A cross-section $z_*\times z_*$ contains one donor per 1.2 µm of strip length on average. The lowest pass of a micrometre-long strip can therefore lie more than $k_BT$ below the uniform-charge value at zero bias, over a short stretch near the donor.

### Quantum motion at the pass

Electrons can tunnel just below the top, which raises the emission. Confinement across the strip raises the lowest energy of passage, which reduces it. For a parabolic saddle with separable motion, define

$$
a=\frac{\hbar}{2k_BT}\sqrt{\frac K{m_z}},\qquad
b=\frac{\hbar}{2k_BT}\sqrt{\frac K{m_x}},
$$

where $m_z$ and $m_x$ are the effective masses along and across the way out.

The transmission of an inverted parabola at energy $E$ above its top is $[1+\exp(-\pi E/(ak_BT))]^{-1}$. With $t=E/k_BT$, its thermal average relative to classical emission is

$$
\int_{-\infty}^{\infty}\frac{e^{-t}\,dt}{1+e^{-\pi t/a}}=\frac{a}{\sin a},\qquad a<\pi .
$$

The substitution $v=e^{-\pi t/a}$ turns the integral into $(a/\pi)\int_0^\infty v^{a/\pi-1}(1+v)^{-1}dv$, and this standard integral equals $\pi/\sin a$. For the transverse oscillator, the sum over levels divided by its classical value is

$$
2b\sum_{n=0}^{\infty}e^{-(2n+1)b}=\frac{b}{\sinh b}.
$$

For small arguments the two factors are $1+a^2/6$ and $1-b^2/6$. Because the two curvatures have equal size, equal masses would make these corrections cancel at this order. The masses here are 0.33 along the way out and an in-plane mean of 0.42 electron masses across it, so with this mean the cancellation is partial.

For the example, tunnelling was evaluated with a WKB integral over the actual axial profile, without image force, and confinement with the oscillator factor. At zero bias the factors are 1.018 and 0.984, and their product is equivalent to a shift far below 1 meV. At 100 V they are 1.54 and 0.73. The product then raises the emission by 13 %, equivalent to 3 meV. These are estimates of size only. The well across the strip is flatter than a parabola away from the axis, the mass across the strip differs between the conduction-band valleys, and the two-dimensional quantum problem was not solved.

Tunnelling also acts away from the strip, where the background barrier without image force is a triangle with a sharp top. At an energy $E_b$ below that top, the WKB weight relative to the top is

$$
\exp\left[\frac{E_b}{k_BT}-\frac{4\sqrt{2m_z}\,E_b^{3/2}}{3\hbar F}\right].
$$

Its largest value is $\exp[\hbar^2F^2/(24m_z(k_BT)^3)]$. At 100 V this is 7.7, reached 0.16 eV below the top. This is the peak weight. Integrated over energy, the WKB gain of the background at 100 V is about 60. The image force rounds the top and reduces it to about 7, which is still well above the gain of about 1.6 on the strip axis. The contrast in emission is then smaller than the Boltzmann factor suggests.

### Temperature

With $\Phi_0$, $\Delta$, $L$ and $N$ held fixed, raising the temperature to 450 K reduces the zero-bias lowering slightly, to 0.131 eV. The Fermi level in the bulk moves away from the band edge, which reduces the bending and the field. The Boltzmann factor falls much more, from 177 to 29, mainly because nearly the same energy is divided by a larger $k_BT$.

The depletion edge is not perfectly sharp, because a thermal tail of electrons reaches into the depleted region. Where the background band lies $\psi$ above its bulk value, the electron density is $Ne^{-\psi/k_BT}$, so $\psi''=s(1-e^{-\psi/k_BT})$. Multiplying by $\psi'$ and integrating from the bulk to the contact gives $F^2=2s[B-k_BT(1-e^{-B/k_BT})]$. The last exponential is negligible here, so the tail replaces $B$ with $B-k_BT$ in the formula for $F$. Since $\delta\propto B^{1/4}$, the relative change is $k_BT/(4B)$. At 300 K and zero bias it amounts to 0.6 meV.

### Comparison with real diodes

The barrier, doping, masses and permittivities are rough typical values for a 4H-SiC power Schottky diode. The strip parameters are chosen, and 0.50 eV is a large deficit. The contact field at 100 V is 0.24 of a rough breakdown field of 2.5 MV/cm. Without image force the saddle would disappear at 1.59 MV/cm, reached in this model near 700 V and below the rough breakdown field. With image force a maximum remains inside the semiconductor at any field, because $-C/z$ falls without limit towards the metal, and the total lowering can exceed $\Delta$. Tunnelling already matters at 100 V, above all through the background barrier, so a purely thermal description should not be carried that far. Real contacts also break the assumption of one isolated strip. A second, equal strip at lateral distance $D$ subtends an angle of about $Lz_*/(D^2+z_*^2)$ at the saddle and lowers it by $pz_*/(D^2+z_*^2)$. For $D=50$ nm this is 2 meV at zero bias. Closely packed strips need the sum of their potentials and a new search for the pass.

### Evaluation and inversion

For a given bias, compute $B$, then $F$, then $g$. If $g<1$, use the full formula; if $g\geq1$, set the lowering without image force to $\Delta$. The root law is high by a fraction of about $g/6$ relative to the full result when $g$ is small. Add the image force by numerical maximization on the axis, or by the sum of squares when $g\ll1$.

If the edges are blurred, divide the deficit profile $D_s(x)$ into narrow strips and add their far fields. At depths much larger than the extent of the profile, $\Delta L$ is replaced by the area $\int D_s(x)\,dx$. In this regime the lowering does not distinguish a deep, narrow strip from a shallow, wider one of equal area.

Inverting the narrow-strip law gives

$$
p\simeq\frac{\delta_{\rm tot}^2}{4F}-C .
$$

In the example $p=0.637$ eV nm and $C=0.037$ eV nm. The computed $\delta_{\rm tot}=0.1377$ eV at zero bias returns $p=0.628$ eV nm, which is 1 % low. At 100 V, $\delta_{\rm tot}=0.380$ eV returns 0.56 eV nm, which is 12 % low. An apparent strip strength that falls with bias can thus result from using the narrow-strip law where $g$ is no longer small. At 10 V, $\delta_{\rm tot}=0.229$ eV.

## Values computed for the example and the checks

```
background barrier: 1.60 eV; deficit: 0.50 eV
strip width: 4.0 nm; donors: 1.0e+16 cm^-3
temperature: 300 K; kT: 0.02585 eV
relative permittivity along z, x: 10.0, 9.7
masses along z, x: 0.33, 0.424 electron masses
exponents of deficit, width, force: 0.5001, 0.4998, 0.4998
--- reverse bias 0 V, total bending 1.406 eV
field: 0.0713 MV/cm; depletion width: 394.2 nm
g: 0.0448; saddle depth full: 9.23 nm, leading: 9.45 nm
lowering leading: 0.1348 eV, full: 0.1338 eV
saddle height: 1.4662 eV; Boltzmann factor exp(lowering/kT): 1.766e+02
lowering with image force: 0.1377 eV
saddle curvature: 0.00148 eV/nm^2
tunnelling gain: 1.018; confinement factor: 0.984
net quantum shift kT ln(product): 0.03 meV
--- reverse bias 10 V, total bending 11.406 eV
field: 0.2032 MV/cm; depletion width: 1122.8 nm
g: 0.1277; saddle depth full: 5.23 nm, leading: 5.60 nm
lowering leading: 0.2275 eV, full: 0.2225 eV
saddle height: 1.3775 eV; Boltzmann factor exp(lowering/kT): 5.472e+03
lowering with image force: 0.2294 eV
saddle curvature: 0.00678 eV/nm^2
tunnelling gain: 1.098; confinement factor: 0.928
net quantum shift kT ln(product): 0.49 meV
--- reverse bias 100 V, total bending 101.406 eV
field: 0.6058 MV/cm; depletion width: 3347.8 nm
g: 0.3806; saddle depth full: 2.55 nm, leading: 3.24 nm
lowering leading: 0.3928 eV, full: 0.3662 eV
saddle height: 1.2338 eV; Boltzmann factor exp(lowering/kT): 1.418e+06
lowering with image force: 0.3800 eV
saddle curvature: 0.02941 eV/nm^2
tunnelling gain: 1.538; confinement factor: 0.733
net quantum shift kT ln(product): 3.12 meV
--- checks and neglected effects at 0 V
lowering from 2D boundary-value solution: 0.1329 eV
loss by band curvature: 0.77 meV
loss for strip length 100 nm: 1.15 meV
gain by permittivity anisotropy: 1.01 meV
image lowering without strip: 0.0323 eV
loss by thermal depletion edge: 0.61 meV
lowering at 450 K: 0.1308 eV; Boltzmann factor: 29.19
electron density at strip floor: 6.08e+00 cm^-3
donors / band density of states: 5.45e-04
one donor at saddle depth, one depth away: -8.75 meV
mean donors in a cube of side z*: 0.0079
--- loss of the saddle and breakdown
field where saddle vanishes: 1.592 MV/cm
reverse bias where saddle vanishes: 699 V
rough breakdown field: 2.5 MV/cm
field at 100 V / breakdown field: 0.242
deficit / rough band gap: 0.156
```
